# The Holtsmark field distribution and the quadratic Stark lineshape of donors

**Q.** A neutral donor in a crystal feels the fields of many ionised impurities. You propose to describe them by one universal distribution. Why not a Gaussian, since many independent contributions are being added?

**A.** The central limit theorem in its usual form needs a finite variance for each contribution. Put a charge uniformly in a sphere around the donor. Its field has magnitude $1/r^2$, and the mean square involves $\int r^2\,dr\,r^{-4}$, which diverges at small $r$. One close charge can dominate the sum, so the distribution has to be derived directly.

I use donor atomic units. For an isotropic band with effective mass $m$ (in electron masses) and relative permittivity $\varepsilon$, the length is the donor Bohr radius $a^*=(\varepsilon/m)a_0$ and the energy is the donor hartree $E^*=(m/\varepsilon^2)E_h$, with $a_0$ and $E_h$ the ordinary Bohr radius and hartree. The field unit is $E^*/(ea^*)$. A charge of magnitude $e$ at distance $r$ then gives the field $1/r^2$.

The assumptions are that the charges are static, unscreened and placed independently and uniformly, with total density $n$.

**Q.** Some are positive donors and others negative acceptors. Surely the signs matter?

**A.** Let us see where they enter. Put $N$ charges in a sphere of volume $V$ centred on the donor, with $n=N/V$. A positive charge at $\mathbf r$ produces $\mathbf f(\mathbf r)=-\mathbf r/r^3$ at the origin. The characteristic function of the total field $\mathbf F$ is a product of $N$ equal averages:

$$A(\mathbf k)=\langle e^{i\mathbf k\cdot\mathbf F}\rangle=\left[1-\frac1V\int_V\left(1-e^{i\mathbf k\cdot\mathbf f}\right)d^3r\right]^N .$$

A negative charge has $-\mathbf f(\mathbf r)=\mathbf f(-\mathbf r)$. Replacing $\mathbf r$ by $-\mathbf r$ maps the sphere onto itself, so its factor is the same. For independent positions, the total density alone matters. With $1/V=n/N$ and $(1-c/N)^N\to e^{-c}$, the limit of a large sphere is

$$A(\mathbf k)=\exp\left[-n\int\left(1-e^{i\mathbf k\cdot\mathbf f}\right)d^3r\right].$$

**Q.** At large distance the integrand is about $-i\mathbf k\cdot\mathbf f\propto1/r^2$. Multiplied by $r^2dr$, that diverges.

**A.** It would if the radial integral were done first at fixed direction. The growing sphere prescribes the opposite order, and the term linear in $\mathbf f$ then averages to zero over angles. With $\mu$ the cosine of the angle between $\mathbf k$ and $\mathbf f$,

$$\frac12\int_{-1}^{1}e^{ik\mu/r^2}d\mu=\frac{\sin(k/r^2)}{k/r^2}.$$

The remainder falls as $k^2/(6r^4)$, which is integrable with $r^2dr$. For equal densities of both signs the linear terms also cancel between the two species.

**Q.** Then where does 2.603 come from?

**A.** From the integral

$$I=4\pi\int_0^\infty r^2\left[1-\frac{\sin(k/r^2)}{k/r^2}\right]dr .$$

Set $t=k/r^2$. Then $r=k^{1/2}t^{-1/2}$, and apart from the sign that reverses the limits, $r^2dr=\tfrac12k^{3/2}t^{-5/2}dt$. Hence

$$I=2\pi k^{3/2}J,\qquad J=\int_0^\infty t^{-7/2}(t-\sin t)\,dt .$$

Integrate by parts three times. The boundary terms contain $t^{-5/2}(t-\sin t)$, $t^{-3/2}(1-\cos t)$ and $t^{-1/2}\sin t$. Each vanishes as $t^{1/2}$ at the origin, and each vanishes at infinity. Thus

$$J=\frac25\int_0^\infty t^{-5/2}(1-\cos t)\,dt=\frac4{15}\int_0^\infty t^{-3/2}\sin t\,dt=\frac8{15}\int_0^\infty t^{-1/2}\cos t\,dt .$$

For the last integral, turn the contour to $t=iu$:

$$\int_0^\infty t^{-1/2}e^{it}dt=e^{i\pi/4}\int_0^\infty u^{-1/2}e^{-u}du=e^{i\pi/4}\sqrt\pi .$$

Its real part is $\sqrt{\pi/2}$, so $J=\tfrac4{15}\sqrt{2\pi}$ and

$$I=\frac4{15}(2\pi k)^{3/2}.$$

Direct quadrature of the original radial integral at $k=1$ gives 4.1999, in agreement with this expression. Writing $nI=(F_0k)^{3/2}$ defines the field scale:

$$A(k)=e^{-(F_0k)^{3/2}},\qquad F_0=2\pi\left(\frac4{15}\right)^{2/3}n^{2/3}=2.603\,n^{2/3}.$$

The power $2/3$ follows from dimensions, since a typical distance is $n^{-1/3}$ and the field goes as its inverse square. The integral supplies the number.

**Q.** That is a characteristic function. I want the probability of a field magnitude.

**A.** Invert the Fourier transform. Because $A$ depends on $k=|\mathbf k|$, the angular integral again gives a sine:

$$p(\mathbf F)=\frac1{(2\pi)^3}\int_0^\infty4\pi k^2\frac{\sin kF}{kF}A(k)\,dk=\frac1{2\pi^2F}\int_0^\infty k\sin(kF)A(k)\,dk .$$

The magnitude has density $W(F)=4\pi F^2p(\mathbf F)$. Put $\beta=F/F_0$ and replace $k$ by $k/F_0$:

$$W(F)=\frac{H(\beta)}{F_0},\qquad H(\beta)=\frac{2\beta}\pi\int_0^\infty k\sin(k\beta)e^{-k^{3/2}}dk .$$

This is the Holtsmark distribution. Its maximum is at $\beta=1.608$ and its median at $2.148$, so $F_0$ is a scale and lies below the typical field.

**Q.** Can you make its two ends plausible without evaluating the integral numerically?

**A.** For small $\beta$, replace $\sin(k\beta)$ by $k\beta$. With $v=k^{3/2}$ we have $k^2dk=d(k^3)/3=d(v^2)/3=\tfrac23v\,dv$, and therefore

$$H(\beta)\to\frac{2\beta^2}\pi\cdot\frac23\int_0^\infty ve^{-v}dv=\frac{4\beta^2}{3\pi}.$$

The factor $\beta^2$ is the volume element of field space: a weak field requires all three components to nearly cancel.

For large $\beta$, small $k$ matters. Expand $e^{-k^{3/2}}=1-k^{3/2}+\tfrac12k^3-\dots$, write the sine as the imaginary part of $e^{ik\beta}$, and turn the contour to $k=iu/\beta$. Each power gives

$$\int_0^\infty k^pe^{ik\beta}dk=\frac{i^{p+1}\Gamma(p+1)}{\beta^{p+1}} .$$

The first term has $p=1$ and is real, so it drops out. The second has $p=5/2$. Since $\mathrm{Im}\,i^{7/2}=-1/\sqrt2$, its minus sign becomes plus. With $\Gamma(7/2)=15\sqrt\pi/8$,

$$H(\beta)\to\frac{2\beta}\pi\cdot\frac{15\sqrt\pi}{8\sqrt2}\,\beta^{-7/2}=\frac{15}{4\sqrt{2\pi}}\,\beta^{-5/2}=1.496\,\beta^{-5/2}.$$

The third term, with $p=4$, contributes $24/(\pi\beta^4)$.

Now consider one close charge by itself. The chance of finding it in a thin shell is $4\pi nr^2dr$. From $r=F^{-1/2}$ follows $|dr|=\tfrac12F^{-3/2}dF$, so $W=2\pi nF^{-5/2}$. Multiplying by $F_0$ and inserting $F_0^{3/2}=\tfrac4{15}(2\pi)^{3/2}n$ gives the same coefficient. The strong-field tail is the nearest-neighbour law.

**Q.** Equal coefficients could be a coincidence. Have you looked at actual configurations of charges?

**A.** Yes. For 100,000 random configurations I summed the fields of the 200 nearest charges and represented the more distant ones by a Gaussian field of the proper variance. Over 30 values of $\beta$ between 0.3 and 12, the cumulative probability differs from the Holtsmark result by at most 0.0031. The standard sampling error at a single point is at most $1/(2\sqrt{100000})=0.0016$, so the largest of 30 deviations is of an unsurprising size.

I also removed the nearest charge from each sum. For $\beta>15$, the field that remains has a median of 0.085 of the total. For $1<\beta<2$ the corresponding median is 0.87. Strong fields therefore come mainly from one neighbour, while ordinary fields are collective.

**Q.** Now the donor. Its ground state has no dipole moment, so why does a field shift it?

**A.** The field induces a dipole. For a field along $z$, the electron has the potential energy $+Fz$, because its charge is $-1$. With

$$H_0=-\frac12\nabla^2-\frac1r,\qquad \psi_0=\frac{e^{-r}}{\sqrt\pi},\qquad E_0=-\frac12,$$

the first-order energy $F\langle z\rangle$ vanishes by parity. The first-order function obeys

$$(H_0-E_0)\psi_1=-Fz\psi_0 .$$

I claim that $\psi_1=-Fz(1+r/2)\psi_0$.

**Q.** A claim is not a derivation. Show that it solves the equation.

**A.** Write $z(1+r/2)e^{-r}=G(r)\cos\theta$ with $G=(r+r^2/2)e^{-r}$. Differentiation gives

$$G'=\left(1-\frac{r^2}2\right)e^{-r},\qquad G''=\left(-1-r+\frac{r^2}2\right)e^{-r}.$$

For a function proportional to $\cos\theta$, the Laplacian acts as $G''+2G'/r-2G/r^2$. The last two pieces are $(2/r-r)e^{-r}$ and $-(2/r+1)e^{-r}$, so the sum is $(r^2/2-2r-2)e^{-r}$. Therefore

$$-\frac12\left(G''+\frac{2G'}r-\frac{2G}{r^2}\right)-\frac Gr+\frac G2$$
$$=\left[-\frac{r^2}4+r+1-1-\frac r2+\frac r2+\frac{r^2}4\right]e^{-r}=re^{-r}.$$

Multiplication by $-F\cos\theta/\sqrt\pi$ gives $-Fz\psi_0$, as required. The second-order energy is

$$E_2=\langle\psi_0|Fz|\psi_1\rangle=-F^2\left\langle z^2\left(1+\frac r2\right)\right\rangle .$$

Spherical symmetry turns $z^2$ into $r^2/3$. From $\langle r^p\rangle=4(p+2)!/2^{p+3}$ we get $\langle r^2\rangle=3$ and $\langle r^3\rangle=15/2$. Hence

$$E_2=-F^2\left(1+\frac54\right)=-\frac94F^2=-\frac12\alpha F^2,\qquad\alpha=\frac92 .$$

**Q.** But a nearby charge also shifts the level through its potential, in first order. You have dropped the larger effect.

**A.** I have chosen the zero of energy to follow it. The potential at the donor moves the level and the local band edge together. What I predict is the distribution of the ground level relative to that local potential; the absolute level is spread much more widely.

The variation of the potential across the donor has no other first-order effect as long as the charge lies outside the electron cloud. There the potential obeys Laplace's equation, so its average over any sphere around the donor equals its central value, and the 1s density is spherical. The quadrupole part of the potential acts in second order. For one charge at distance $R$,

$$\Delta E=-\frac{\alpha}{2R^4}-\frac{\alpha_q}{2R^6}-\dots,$$

with the quadrupole polarisability $\alpha_q=15$ found by a matrix calculation. The second term is smaller than the first by the factor $15/(4.5R^2)$.

**Q.** Then the line should peak at the shift belonging to the most probable field.

**A.** It does not, because equal intervals of field are unequal intervals of energy. Let $s=\alpha F^2/2$ be the downward shift. Since $F\ge0$, each $s$ belongs to one field, and $ds=\alpha F\,dF$. The density in $s$ is $W(F)/(\alpha F)$. With

$$s_0=\frac12\alpha F_0^2,\qquad x=\frac s{s_0}=\beta^2,\qquad\frac{d\beta}{dx}=\frac1{2\sqrt x},$$

the dimensionless lineshape is

$$P(x)=\frac{H(\sqrt x)}{2\sqrt x}.$$

Its maximum is that of $H/\beta$, where $H'=H/\beta>0$. There $H$ is still rising, so the peak belongs to a field below the most probable one. Numerically it lies at $x=1.17$, or $\beta=1.08$, whereas $\beta=1.608$ would give $x=2.59$.

The two ends follow from those of $H$:

$$P\to\frac{2\sqrt x}{3\pi}\quad(x\to0),\qquad P\to\frac{15}{8\sqrt{2\pi}}\,x^{-7/4}\quad(x\to\infty).$$

At $x=100$ the second form gives $2.37\times10^{-4}$, against the full value $2.78\times10^{-4}$. The $p=4$ term found above adds $12/(\pi\beta^5)=0.38\times10^{-4}$ at $\beta=10$ and brings the sum to $2.75\times10^{-4}$.

**Q.** Why not quote simply the mean shift and the standard deviation?

**A.** Neither exists in this model. The mean requires $\int x\,x^{-7/4}dx=4x^{1/4}$, which grows without limit. A finite mean would depend on where the point-charge, quadratic description is cut off. The peak, median and half-maximum points do not have this defect.

**Q.** Put in numbers. How broad is the line for a clean semiconductor?

**A.** Take $m=0.07$, $\varepsilon=13$, $5\times10^{13}$ cm$^{-3}$ acceptors and $10^{14}$ cm$^{-3}$ donors. At low temperature each acceptor takes an electron from one donor. Half of the donors are then ionised, and the charged density is $n=2\times5\times10^{13}=10^{14}$ cm$^{-3}$.

The donor radius is $a^*=9.83$ nm, the binding energy is 5.64 meV, so $E^*=11.27$ meV, and the field unit is $1.147\times10^4$ V/cm. The density in donor units is $na^{*3}=9.5\times10^{-5}$. Thus

$$F_0=2.603\,(9.5\times10^{-5})^{2/3}=0.00542,$$

which is 62.1 V/cm, and

$$s_0=\frac94(0.005416)^2\times11.27\ \text{meV}=0.744\ \mu\text{eV}.$$

The peak lies $1.169\times0.744=0.87$ µeV below the unperturbed level. The half-maximum points are at $x=0.115$ and $4.94$, giving a full width of 3.59 µeV. The median shift is $4.61\times0.744=3.43$ µeV, at a field of 133 V/cm. The median lies close to the outer half-maximum point: nearly half of the donors are in the long tail towards lower energy.

At fixed $m$ and $\varepsilon$, $s_0\propto n^{4/3}$. Ten times as many charges would make it 21.5 times larger, as long as the approximations hold.

**Q.** They are what I doubt. Is the shift still quadratic at these fields?

**A.** For most donors, yes. A non-perturbative calculation in a uniform field gives a shift 0.34% above the quadratic value at the median field and 2.2% above it at the 90th percentile. I also combined such energies with the random fields and compared the fractions of donors in the intervals $x=0.1$–1, 1–3 and 3–9 with the areas under $P(x)$. The largest difference is 0.0027.

In the far tail the description fails. At 1147 V/cm, the field-ionisation width is 0.53 of the level shift, and 1.3% of the donors have stronger fields. A single charge producing 0.1 donor units of field sits at $R=0.1^{-1/2}=3.2$ radii, so a uniform field is itself a poor picture there. Up to that field, the integral of $xP$ is 12.4, contributing 9.3 µeV to the mean. Moving the cut to twice that field, from $\beta=18.5$ to $36.9$, adds about $2\times1.496\,(\sqrt{36.9}-\sqrt{18.5})=5.3$ to the integral, or roughly 4 µeV to the mean, although only 1.3% of the donors lie beyond the first cut. The mean therefore depends strongly on the doubtful tail.

**Q.** And if the close charge is an ionised donor, can the electron not hop onto it?

**A.** It can. At large separation the coupling between the two sites is $t=(2/\mathrm e)Re^{-R}$, where $\mathrm e=2.718\ldots$ I take this asymptotic form as given, with a check: at $R=7$ it yields 0.00470, and a two-centre calculation yields 0.00466, with a basis-set change of 1.1%.

The other charges detune the two sites by roughly $F_0R$. The resulting shift, about $t^2/(F_0R)$, equals the Stark shift $\alpha/(2R^4)$ at 65 nm. With ionised donors at density $n/2$, a fraction

$$1-\exp\left[-\frac{4\pi}3\,\frac n2\,R^3\right]=5.6\%$$

of the neutral donors has one inside that distance. This is an estimate, since the detuning varies from pair to pair. The median distance to the nearest charge of either sign is 118 nm, or 12 radii, where the quadrupole term adds 2.3% to the dipole shift. Higher-order terms that depend on the sign of the charge are of similar size there: they change the shift by about another 1.5% of the dipole value, increasing it for an ionised donor and reducing it for an acceptor. These percentages refer to a single charge. Where the fields of several charges nearly cancel, their gradients need not cancel: for small $x$ the quadrupole shift stays near $0.015\,s_0$, which is about 13% of the dipole shift at the lower half-maximum point and about half of it below $x=0.05$. The $\sqrt x$ edge and the value 0.115 therefore hold only for the uniform-field model.

**Q.** You still assume random charges. Would the electrons not choose which donors to leave empty?

**A.** That is the weakest assumption here. The Coulomb energy at distance $n^{-1/3}$ is 0.514 meV, while the thermal energy at 4 K is 0.345 meV. If electrons can redistribute, ionised donors will tend to lie near acceptors, and the fields of such pairs partly cancel.

To size this, I kept all densities fixed and assigned a donor to each acceptor so that the sum of the pair attractions was largest. The median field at the remaining neutral donors fell to 0.38 of the random value. The median shift then becomes $0.38^2\times3.43\approx0.5$ µeV, about one seventh of the Holtsmark prediction. The assignment ignores temperature and the interactions between different pairs, so it indicates the size of the effect and is not a second lineshape theory.

**Q.** Which real material is this, and would a spectrometer see your curve?

**A.** The parameters are in the rough range of high-purity n-type GaAs, whose conduction-band minimum is nearly isotropic. Band nonparabolicity should enter at the order of binding energy over gap, 0.38% for a rough gap of 1.5 eV. Central-cell corrections are outside the model: they place the 1s levels of different donor species up to about 0.1 meV apart, much more than the width found here, so $P(x)$ refers to one species. The donor density times $a^{*3}$ is $9.5\times10^{-5}$, so neutral donors overlap little on average. The assumption most in danger in a real sample at 4 K is random charge placement: the estimate above gives a sevenfold smaller median shift for complete pairing. At 4 K the thermal energy is about two thirds of the Coulomb energy at distance $n^{-1/3}$, so pairing in equilibrium is incomplete. With all Coulomb interactions included, thermal equilibrium at 4 K gives a median field about half the random value, that is a median shift about four times smaller; near zero temperature the reduction is about eightfold, so the sevenfold figure is not a bound. The Holtsmark width applies if the charge pattern is uncorrelated, for instance if it has been frozen in at random.

An optical line would not show $P(x)$ alone, because the final state shifts too. In a transition to $n=2$, the field mixes the degenerate 2s and 2p states, whose dipole matrix element has magnitude 3. In first order two sublevels then move by $\pm3F$, about 0.18 meV at $F_0$. This is only a scale: in a uniform field the potential $-1/r-Fr$ along the escape direction has its top at $-2\sqrt F$, which is $-0.147$ at $F_0$ and already below the unperturbed $n=2$ energy of $-0.125$, so the excited level can also be broadened by field ionisation. The sublevels with angular momentum $\pm1$ along the field have no such linear term, but their quadratic shift is $-78F^2$, about 35 times that of the ground level, and their charge clouds are not spherical and respond to field gradients in first order. In a uniform field they move down by 29 µeV at $F_0$; at the median field they move by 136 µeV and have an ionisation width of 124 µeV, against a ground-level shift of 3.4 µeV. The final state thus dominates any such line. The quadratic lineshape is therefore the ground level's own contribution, to be combined with the final state's shift and broadening in the same configuration of charges. The numerical output below gives the remaining digits.

## Computed values

```
Exponent integral, n=k=1, numerical: 4.1999
Field coefficient F0/n^(2/3): 2.60311
Most probable beta: 1.608
Median beta: 2.148
Mean beta: 3.411
90th percentile beta: 5.333
Large-beta coefficient of H: 1.496
Monte Carlo samples: 100000
Largest cumulative-probability difference: 0.0031
Median |F-Fnearest|/F for beta>15: 0.085
Median |F-Fnearest|/F for 1<beta<2: 0.87
Dipole polarisability: 4.5 donor a.u.
Quadrupole polarisability: 15 donor a.u.
Effective mass: 0.07 electron masses
Relative permittivity: 13
Acceptor density: 5e+13 cm^-3
Donor density: 1e+14 cm^-3
Charged-centre density n: 1e+14 cm^-3
Donor Bohr radius: 9.828 nm
Donor binding energy: 5.635 meV
Donor atomic field unit: 1.147e+04 V/cm
Holtsmark field F0: 62.12 V/cm
F0 in donor units: 0.005416
Median field: 133.4 V/cm
Shift scale s0: 0.744 ueV
Lineshape P(x) at x=0.1: 0.06408
Lineshape P(x) at x=1: 0.1356
Lineshape P(x) at x=10: 0.02448
Lineshape P(x) at x=100: 0.0002781
Peak x: 1.169
Peak height P(x): 0.1363
Half-maximum x, small-shift side: 0.1147
Half-maximum x, large-shift side: 4.941
Median x: 4.613
Peak downward shift: 0.8699 ueV
Median downward shift: 3.432 ueV
Full width at half maximum: 3.591 ueV
Largest lineshape-area difference: 0.0027
Excess over quadratic shift, median field: 0.34 %
Excess over quadratic shift, 90th percentile: 2.2 %
Strong test field: 1147 V/cm
Ionisation width / level shift there: 0.53
Donors beyond that field: 1.3 %
Integral of x P(x) up to that field: 12.44
Median nearest-charge distance: 118.3 nm
Quadrupole/dipole shift at that distance: 2.3 %
Two-centre coupling at R=7, spd basis: 0.004656 donor a.u.
Asymptotic coupling at R=7: 0.004696 donor a.u.
Coupling change on adding d functions: 1.1 %
Distance where tunnelling rivals Stark shift: 65.1 nm
Donors with an ionised donor inside it: 5.6 %
Paired/random median field: 0.38
Coulomb energy at distance n^(-1/3): 0.514 meV
Thermal energy at 4 K: 0.345 meV
Linear n=2 Stark shift at F0: 183 ueV
Donor density times Bohr radius cubed: 9.5e-05
Binding energy / rough gap of 1.5 eV: 0.38 %
```
